# A Character Test for Degeneracy Doubling by Antiunitary Symmetries, part 2

A group $G$ of unitary symmetries enforces a degeneracy $d$, the dimension of a unitary irrep $\Delta$ with character $\chi$. An antiunitary symmetry $a$ with $a^2\in G$ and $a^{-1}Ga=G$ can at most double it, and a character sum $W$ decides whether it does.

$M=G\cup aG$ is a finite group, in which $u\in G$ acts linearly and $b\in aG$ antilinearly. $E$ is the identity and $\bar E$ the $2\pi$ rotation, distinct from $E$ in a double group. Define $\bar\Delta(u)=\Delta(a^{-1}ua)^*$. Matrices $D$ form a corepresentation if, for every $n\in M$,

$$D(u)D(n)=D(un),\qquad D(b)D(n)^*=D(bn).\tag{1}$$

**Theorem.** Let $W=|G|^{-1}\sum_{b\in aG}\chi(b^2)$. Up to equivalence, exactly one irreducible corepresentation $D$ of $M$ contains $\Delta$ in its restriction to $G$, and exactly one of three cases holds.

(a) $\bar\Delta=P^{-1}\Delta P$ with $P$ unitary and $PP^*=+\Delta(a^2)$. Then $D(u)=\Delta(u)$, $D(b)=\Delta(ba^{-1})P$, the dimension is $d$, and $W=+1$.

(b) $\bar\Delta=P^{-1}\Delta P$ with $PP^*=-\Delta(a^2)$. Then $D(u)=\mathrm{diag}(\Delta(u),\Delta(u))$, $D(b)=\begin{pmatrix}0&-\Delta(ba^{-1})P\\ \Delta(ba^{-1})P&0\end{pmatrix}$, the dimension is $2d$, and $W=-1$.

(c) $\bar\Delta$ is inequivalent to $\Delta$. Then $D$ is the form (5) below, its restriction is $\Delta\oplus\bar\Delta$, the dimension is $2d$, and $W=0$.

$$D(u)=\begin{pmatrix}\Delta(u)&0\\0&\bar\Delta(u)\end{pmatrix},\qquad D(b)=\begin{pmatrix}0&\Delta(ba)\\ \Delta(a^{-1}b)^*&0\end{pmatrix}\tag{5}$$

The cases are called types. In types (a) and (b), $PP^*=c\,\Delta(a^2)$ with $c=\pm1$, and $W=c$.

**Lemma 1.** Every corepresentation is equivalent to one with unitary matrices. A unitary one is reducible if and only if a Hermitian matrix $X$, not a multiple of the unit matrix, satisfies

$$XD(u)=D(u)X,\qquad XD(b)=D(b)X^*.\tag{4}$$

An invariant Hamiltonian satisfies (4). For the type (b) form above, $X=h\otimes1_d$ with $h$ a $2\times2$ matrix; for (5) in type (c), $X$ is block diagonal with a multiple of $1_d$ in each block.

**Commutants.** Without the Hermitian condition, (4) has the solutions $\lambda1$ with $\lambda P=P\lambda^*$, so real $\lambda$, in type (a); $\mathrm{diag}(x,x^*)$ in type (c); and $h=\begin{pmatrix}p&-r^*\\r&p^*\end{pmatrix}$ in type (b). These are the real numbers, complex numbers and quaternions, of real dimension 1, 2 and 4.

**Grey groups.** Let $a=\Theta$ commute with $G$, with $\Theta^2=E$ or $\bar E$, so that $\Delta(\Theta^2)=\eta1$, $\eta=\pm1$. Then $\bar\Delta=\Delta^*$ and $(\Theta u)^2=\Theta^2u^2$, so $W=\eta F$ with the Frobenius–Schur indicator $F=|G|^{-1}\sum_u\chi(u^2)$. From $PP^*=c\eta=F$ and $(P^*)^{-1}=P^T$ follows $P=FP^T$. For $F=+1$, write the symmetric $P$ as $P_1+iP_2$ with real symmetric parts; the imaginary part of $PP^*=1$ says that they commute, so $P=Oe^{i\vartheta}O^T$ with $O$ real orthogonal and $\vartheta$ real diagonal. With $Q=Oe^{i\vartheta/2}$ one has $P=QQ^T$, and $\Delta^*=P^{-1}\Delta P$ becomes $(Q^{-1}\Delta Q)^*=Q^{-1}\Delta Q$: the irrep is real. For $F=-1$ it is equivalent to its conjugate but not real, because in a basis where $\Delta$ is real $P=1$ serves, which gives $F=PP^*=+1$, and $F$ does not depend on the basis. Real irreps are thus of type (a) for integer spin and (b) for half-integer spin, and the $F=-1$ irreps are the reverse. Kramers degeneracy without spatial symmetry is the case $G=\{E,\bar E\}$, $\chi(\bar E)=-1$, where both squares $\Theta^2$ and $(\Theta\bar E)^2$ equal $\bar E$ and $W=-1$.

**Type (b) without spin.** Let $G$ be the double group generated by $C_2$ and $a=\Theta C_4$ about the same axis, with $C_4^4=\bar E=\Theta^2$. The squares of $\Theta C_4^{1,3,5,7}$ are $\bar EC_2,\ C_2,\ \bar EC_2,\ C_2$, so $W=\tfrac12[\chi(C_2)+\chi(\bar EC_2)]$. The integer-spin irrep with $\chi(C_2)=-1$ has $W=-1$, and the two spinor irreps have $W=0$.

**Crystals.** With periodic boundary conditions the group is finite. At wave vector $k$, $G$ holds the operations $\{R|\tau\}$ with $Rk\equiv k$ and the coset holds $\Theta\{R|\tau\}$ with $Rk\equiv-k$, modulo reciprocal lattice vectors. For a lattice translation $t$, $(tb)^2=t\,(btb^{-1})\,b^2$, and $btb^{-1}$ is the translation $Rt$. The extra phase is $e^{-ik\cdot(t+Rt)}=1$, since $k\cdot Rt=(R^{-1}k)\cdot t\equiv-k\cdot t$ modulo $2\pi$. One representative per rotation $R$ therefore suffices, and $W$ is the average of $\chi(b^2)$ over them. This is Herring's criterion.

**Limits.** For a reducible character the sum is additive, so a type (a) and a type (b) irrep together give zero without being of type (c). If the operators multiply only up to phases, the square of the operator for $b$ may differ by a phase from the operator assigned to the group element $b^2$. The theorem as stated then applies once the group is enlarged to absorb the phases. The proofs use finiteness only through invariant sums over $G$ and $aG$, which an invariant integral replaces for a compact group. The dimensions $d,2d,2d$ are the enforced degeneracies, and a particular Hamiltonian may show more.

The numerical check tests the theorem on nine groups. For every irrep it asserts that (5) obeys (1), that $PP^*=W\Delta(a^2)$ with $P$ found as a null vector for several choices of $a$, that the commutant dimensions are as derived, that $F$ equals the symmetry sign of $P$ in the grey groups, and that each level of a random invariant Hamiltonian in the regular corepresentation contains $\Delta$, $2\Delta$ or $\Delta\oplus\bar\Delta$ as $W$ predicts. The tetrahedral double group shows the dependence on the coset: its four type (c) irreps in the grey group are all of type (a) when the coset is $\Theta C_4G$.

## One f electron in a crystal field

The model has $l=3$, $s=\tfrac12$, with 14 states and round parameters that are not fitted to any compound. With $\hbar=1$ and $\{X,Y\}=XY+YX$,

$$H_A=\zeta\,\mathbf L\cdot\mathbf S+B_{20}(3L_z^2-12)+\tfrac14B_{43}\{L_z,L_+^3+L_-^3\}+\tfrac12B_{66}(L_+^6+L_-^6),$$

with $\zeta=0.1$, $B_{20}=0.002$, $B_{43}=0.001$, $B_{66}=5\times10^{-5}$ eV. Put $O=-\tfrac i2(L_+^3-L_-^3)$. The other cases are $H_B=H_A+\tfrac12B_{4,-3}\{L_z,O\}$ with $B_{4,-3}=0.001$ eV, $H_C=H_A+\mu_BB(L_z+g_eS_z)$ at 5 T, and $H_D=H_A+B_{3,-3}O$ with $B_{3,-3}=10^{-5}$ eV.

Rotations are $e^{-i\theta\,\mathbf n\cdot\mathbf J}$ and $\Theta=e^{-i\pi J_y}K$ in the standard basis, where $J_x,J_z$ are real and $J_y$ imaginary. Then $\Theta^2=e^{-i\pi J_y}e^{+i\pi J_y^*}=e^{-2\pi iJ_y}=-1=\bar E$. $K$ reverses $J_y$ and the rotation reverses $J_x,J_z$, so $\Theta$ reverses all components. $C_3$ about $z$ multiplies $L_\pm$ by a cube root of unity and leaves every term fixed. $C_{2y}$ sends $L_z\to-L_z$, $L_\pm\to-L_\mp$. $\Theta$ does the same and also sends $i\to-i$. Hence $H_A$ is even under both; $O$ is even under $C_{2y}$ and odd under $\Theta$; $\{L_z,O\}$ is odd under $C_{2y}$ and even under $\Theta$; the Zeeman term is odd under each and even under $\Theta C_{2y}$. Inversion is $-1$ on the whole space and adds nothing. A twofold axis at angle $\phi$ from $y$ sends $L_\pm^6$ to $L_\mp^6$ times a phase $e^{\pm12i\phi}$ or its conjugate, so the $B_{66}$ term, the only one that changes $m_l$ by 6, allows only multiples of $30^\circ$. A scan of the axis angle in steps of one degree, which contains these angles, confirms that no in-plane twofold axis survives in $H_B$.

The character of $C_3$ on a state with projection $m$ is $e^{-2\pi im/3}$, which depends on $m$ modulo 3. The multiplets $j=\tfrac52,\tfrac72$ contain $m=\pm\tfrac72$ once and the other values twice. The class $+\tfrac12$ ($m=\tfrac12,\tfrac72,-\tfrac52$) has $2+1+2=5$ states, the class $-\tfrac12$ has 5, and the class $\tfrac32$ ($m=\pm\tfrac32$) has 4.

**Case B, grey $C_3$ double group, $|G|=6$.** Here $(\Theta C_3^k)^2=\bar EC_3^{2k}$ and $\chi=-e^{-4\pi ikm/3}$. For $m=\tfrac12$ the phases for $k=0,\dots,5$ are $180^\circ,60^\circ,300^\circ$, repeated, and $-1+2\cos60^\circ=0$, so $W=0$; the class $-\tfrac12$ is the conjugate partner. For $m=\tfrac32$ all six phases are $180^\circ$ and $W=-6/6=-1$. Five type (c) and $4/2=2$ type (b) doublets follow. Diagonalization gives the type (b) doublets at $-0.2059$ and $+0.1379$ eV and the type (c) doublets at $-0.2299$, $-0.1678$, $+0.1152$, $+0.1588$, $+0.1917$ eV.

**Case A, grey $D_3$ double group, $|G|=12$.** Six more elements appear, $\Theta$ times the in-plane twofold rotations, each with square $\bar E\bar E=E$ and contribution $d$. The classes $\pm\tfrac12$ join into the two-dimensional $E_{1/2}$, whose six axial terms are the sum of two vanishing sums, so $W=(0+6\cdot2)/12=1$. The class $\tfrac32$ gives two one-dimensional irreps with $\chi(C_{2y})=\pm i$ and $W=(-6+6)/12=0$. The computed levels are five type (a) doublets at $-0.2259$, $-0.1710$, $+0.1201$, $+0.1592$, $+0.1856$ eV and two type (c) doublets at $-0.2056$ and $+0.1376$ eV. All seven levels are doublets in both A and B, but lowering $D_3$ to $C_3$ turns (a) into (c) and (c) into (b).

**Case C, the same $G$ as in B with coset $\Theta C_{2y}G$.** All six squares are $E$, so $W=6/6=1$ for every irrep and no degeneracy is enforced. The program finds 14 singlets. The ground doublet splits by $1.303\times10^{-4}$ eV $=1.051$ cm$^{-1}$. With $\mu_BB=2.894\times10^{-4}$ eV the ratio at this field is $g_z=1.303/2.894=0.450$.

**Case D, $D_3$ kept and $\Theta$ broken.** The $E_{1/2}$ doublets are protected by $G$ alone, and the program asserts splittings below $10^{-11}$ eV. The type (c) doublets owe their degeneracy to $\Theta$ and split, leaving five doublets and four singlets. Both split by the same $3.4965\times10^{-4}$ eV, and the equality is exact in this model. The class $\tfrac32$ is spanned by the pairs $\{|1\uparrow\rangle,|{-1}\downarrow\rangle\}$ and $\{|2\downarrow\rangle,|{-2}\uparrow\rangle\}$ in the notation $|m_l\,m_s\rangle$. $C_{2y}$ maps each pair into itself, and $O$, which changes $m_l$ by 3 at fixed spin, maps each pair into the other. The sector $\chi(C_{2y})=+i$ has one basis vector from each pair, so $O$ is off-diagonal and traceless there. Its two energies are $\epsilon\mp\rho(B_{3,-3})$, with $2\epsilon$ the trace of $H_A$ in the sector. $\Theta$ maps this sector onto the $-i$ sector and reverses $O$, so the energies there are $\epsilon\mp\rho(-B_{3,-3})$. Both doublets split by $|\rho(B_{3,-3})-\rho(-B_{3,-3})|$.

## A fourfold level without spin

In the space group $P2_12_12_1$ the three screw operations, in fractional coordinates, are

$$g_1:(-x+\tfrac12,-y,z+\tfrac12),\qquad g_2:(-x,y+\tfrac12,-z+\tfrac12),\qquad g_3:(x+\tfrac12,-y+\tfrac12,-z).$$

Applying each twice gives the translations $(0,0,1)$, $(0,1,0)$, $(1,0,0)$. At $R$, $k=(\tfrac12,\tfrac12,\tfrac12)$ in reciprocal lattice units, a translation $(n_1,n_2,n_3)$ acts as $(-1)^{n_1+n_2+n_3}$, so $g_i^2=-1$. Further, $g_1g_2:(x+\tfrac12,-y-\tfrac12,-z+1)$ and $g_2g_1:(x-\tfrac12,-y+\tfrac12,-z)$ differ by $(1,-1,1)$, so $g_1g_2=-g_2g_1$, and $g_1g_2$ differs from $g_3$ by the translation $(0,-1,1)$, which acts as $+1$. On Bloch states at $R$, $G=\{\pm1,\pm g_i\}$ is the quaternion group. Its quotient by $\pm1$ is abelian of order 4 and gives four one-dimensional irreps, in which the element $-1$ acts as $+1$. The sum rule $\sum d^2=8$ leaves one irrep with $d=2$, the only one allowed at $R$.

Spinless time reversal is $\Theta=K$ with $\Theta^2=E$, and it preserves $R$ because $-k\equiv k$. The squares $(\pm\Theta)^2=1$ give $\chi=2$ twice and $(\pm\Theta g_i)^2=-1$ give $\chi=-2$ six times, so $W=(4-12)/8=-1$. The type is (b) and every level at $R$ is at least fourfold.

The model has one orbital on each of the four sites generated from $(0.1,0.15,0.3)$ in a cell of $4\times5\times6$ Å, zero on-site energy, and hopping $t(r)=-2\ \mathrm{eV}\,e^{-r/2\,\text{Å}}$ cut off at 11.5 Å. The four Bloch sums at $R$ carry the two-dimensional irrep twice, which is one irreducible corepresentation, so by Lemma 1 the Hamiltonian there is scalar. The computed level is $+0.566$ eV with degeneracy 4, while a random Hamiltonian invariant under $G$ alone splits the same space into $2+2$. At $k=(0.1,0.2,0.3)$ no rotation $R$ of the group has $Rk\equiv-k$, and only the identity has $Rk\equiv k$. There is no antiunitary coset and nothing enforces a degeneracy; the levels are $-3.278$, $-0.063$, $+0.725$ and $+0.813$ eV.

## Values computed for the example and the checks

```
group, |G|, irreps as dimension+type
C1* grey: |G|=2: 1a 1b
C3* grey: |G|=6: 1a 1c 1c 1c 1c 1b
D3* grey: |G|=12: 1a 1a 1c 1c 2a 2a
C3*+Th.C2y: |G|=6: 1a 1a 1a 1a 1a 1a
C2*+Th.C4: |G|=4: 1a 1c 1c 1b
T* grey: |G|=24: 1a 1c 1c 2a 2c 2c 3a
O* grey: |G|=48: 1a 1a 2a 2a 2a 3a 3a 4a
T*+Th.C4: |G|=24: 1a 1a 1a 2a 2a 2a 3a
P212121 at R: |G|=8: 1a 1a 1a 1a 2b
D3* grey 3/2(+i): sum chi(b^2)=0, W=0
D3* grey 3/2(-i): sum chi(b^2)=0, W=0
D3* grey E1/2: sum chi(b^2)=12, W=1
C3* grey +1/2: sum chi(b^2)=0, W=0, phases k=0..5 (deg) [180, 60, 300, 180, 60, 300]
C3* grey -1/2: sum chi(b^2)=0, W=0, phases k=0..5 (deg) [180, 300, 60, 180, 300, 60]
C3* grey 3/2: sum chi(b^2)=-6, W=-1, phases k=0..5 (deg) [180, 180, 180, 180, 180, 180]
C3*+Th.C2y -1/2: sum chi(b^2)=6, W=1
C3*+Th.C2y 3/2: sum chi(b^2)=6, W=1
C3*+Th.C2y +1/2: sum chi(b^2)=6, W=1
zeta=0.1 B20=0.002 B43=0.001 B66=5e-05 eV
B4m3=0.001 eV (B), B3m3=1e-05 eV (D), field 5.0 T (C)
muB*B = 2.8942e-04 eV, g_e = 2.00232
A: energy eV, content, type, split in C eV, split in D eV
-0.22588 E1/2 a 1.3033e-04 0.0000e+00
-0.20560 3/2(+i)+3/2(-i) c 7.5533e-04 3.4965e-04
-0.17096 E1/2 a 1.1178e-03 0.0000e+00
+0.12009 E1/2 a 1.8281e-04 0.0000e+00
+0.13760 3/2(+i)+3/2(-i) c 9.7879e-04 3.4965e-04
+0.15920 E1/2 a 1.3314e-03 0.0000e+00
+0.18556 E1/2 a 2.1367e-03 0.0000e+00
B: energy eV, content, type
-0.22991 +1/2+-1/2 c
-0.20586 3/2+3/2 b
-0.16779 +1/2+-1/2 c
+0.11521 +1/2+-1/2 c
+0.13786 3/2+3/2 b
+0.15881 +1/2+-1/2 c
+0.19168 +1/2+-1/2 c
C degeneracies: [1, 1, 1, 1, 1, 1, 1, 1, 1, 1, 1, 1, 1, 1]
D degeneracies: [2, 1, 1, 2, 2, 1, 1, 2, 2]
ground split in C: 1.3033e-04 eV = 1.051 cm^-1, g_z = 0.450
lattice [4.0, 5.0, 6.0] angstrom, site [0.1, 0.15, 0.3] (fractional)
t(r)=-2.0 eV*exp(-r/2.0 angstrom), cutoff 11.5 angstrom
R: d=2, sum chi(b^2)=-8, W=-1
R: chi(b^2) values: [-2, -2, -2, -2, -2, -2, 2, 2]
R: level +0.56581 eV, degeneracy 4
R, random G-invariant H without time reversal: [2, 2]
k=[0.1, 0.2, 0.3]: levels eV -3.27816 -0.06295 +0.72478 +0.81261
```
